# When Thinning a GaN Buffer Heats the Channel

Before a GaN buffer is thinned to cool a transistor, the thermal calculation must show which side of an optimum thickness the design is on. A one-dimensional stack model cannot show this: it assigns the film a resistance proportional to its thickness, so thinning always appears to help. For the GaN-on-SiC array computed below, with a poor interface, thinning the buffer from 2.4 to 0.5 µm raises the channel temperature by 10.6 K.

The reason is that the film also spreads heat sideways before it meets the interface. A thin film delivers the heat through a narrow patch of interface, and the temperature drop there is the local flux times the interface resistance.

## Model

Long parallel strips of width $2a$ and pitch $p$ each dissipate power $P'$ per unit length, uniformly over the strip. The film has thickness $t$ and conductivity $\kappa$. Below it lie an interface of resistance $R$ (area times temperature per power) and a substrate of conductivity $\kappa_s$ and depth $H$ on an isothermal base. Conduction is steady, diffusive and linear, and no heat leaves the top. Channel temperature means the strip-averaged rise $\Delta T$ above the base. When $t$ is varied, everything else is held fixed.

With $k_n=2\pi n/p$ and $\operatorname{sinc}u=\sin u/u$, the surface flux is a cosine series with coefficients
$$q_0=\frac{P'}{p},\qquad q_n=\frac{2}{p}\int_{-a}^{a}\frac{P'}{2a}\cos k_nx\,dx=\frac{2P'}{p}\operatorname{sinc}(k_na).$$

Let $z$ run downward from the surface. In the film, one mode has the temperature amplitude $A\cosh k(t-z)+B\sinh k(t-z)$. At the underside the temperature is $A$ and the downward flux is $\kappa kB$. Their ratio is the impedance of everything below:
$$Z_b=R+\frac{\tanh kH}{\kappa_sk},\qquad g\equiv\kappa kZ_b=\kappa kR+\frac{\kappa}{\kappa_s}\tanh kH .$$

Hence $A=gB$. At the surface the temperature is $B(g\cosh kt+\sinh kt)$ and the flux is $\kappa kB(\cosh kt+g\sinh kt)$. The surface impedance $Z$ and the fraction $\tau$ of the modal flux that reaches the interface are therefore
$$Z=\frac{1}{\kappa k}\,\frac{g\cosh kt+\sinh kt}{\cosh kt+g\sinh kt},\qquad \tau=\frac{1}{\cosh kt+g\sinh kt}.$$

Averaging $\cos k_nx$ over the strip gives a second factor $\operatorname{sinc}(k_na)$, so
$$\Delta T=\frac{P'}{p}\Big[Z(0)+2\sum_{n\ge1}\operatorname{sinc}^2(k_na)\,Z(k_n)\Big],\qquad Z(0)=\frac t\kappa+R+\frac H{\kappa_s}.$$

## What sets the sign

Call the numerator and denominator of $Z$ $N$ and $D$. Then $dN/dt=kD$ and $dD/dt=kN$, so
$$\frac{dZ}{dt}=\frac{1}{\kappa}\frac{D^2-N^2}{D^2}=\frac{(1-g^2)\,\tau^2}{\kappa},$$
because $D^2-N^2=(1-g^2)(\cosh^2kt-\sinh^2kt)$. A mode with $g<1$ gets hotter when film is added, and a mode with $g>1$ gets cooler. This sign does not depend on $t$. For $R>0$, $g$ rises with $k$ from zero without limit, so there is one crossover $k_*$.

The underside temperature of a mode is $Z_b\tau q_n\cos k_nx$. Its lateral flux is $-\kappa\,\partial T/\partial x=g\tau q_n\sin k_nx$, while the vertical flux is $\tau q_n\cos k_nx$. Squaring and integrating over a pitch removes the cross terms:
$$\int q_z^2dx=\frac{P'^2}{p}\Big[1+2\sum\operatorname{sinc}^2(k_na)\,\tau^2\Big],\qquad \int q_x^2dx=\frac{2P'^2}{p}\sum\operatorname{sinc}^2(k_na)\,g^2\tau^2 .$$
Comparison with the derivative of $\Delta T$ gives
$$\boxed{\frac{d\Delta T}{dt}=\frac{1}{\kappa P'}\int_{\text{pitch}}\left(q_z^2-q_x^2\right)dx\quad\text{at the film underside.}}$$

An added slice of film puts resistance in the path of the vertical flux, which costs $q_z^2$. It also opens a path for lateral flux, which gains $q_x^2$. At the optimum $t_*$ the two are equal. Below $t_*$ the lateral term wins, and thinning heats the channel.

There cannot be two optima. Differentiating $\tau^2$ gives $-2kG\tau^2$, with $G=N/D=\kappa kZ$, so
$$\frac{d}{dt}\left[e^{2k_*t}(1-g^2)\tau^2\right]=2(k_*-kG)(1-g^2)\tau^2e^{2k_*t}.$$
Since $1-G=(1-g)(1-\tanh kt)/(1+g\tanh kt)$, $G$ lies on the same side of 1 as $g$. For $k<k_*$ both brackets on the right are positive, and for $k>k_*$ both are negative. The product is never negative, and the uniform mode makes the sum strictly positive. Thus $e^{2k_*t}\,d\Delta T/dt$ increases with $t$, and the slope changes sign at most once, from minus to plus.

## How large is a large interface resistance?

At fixed thickness,
$$\frac{\partial}{\partial g}\frac{1-g^2}{D^2}=\frac{-2gD-2(1-g^2)\sinh kt}{D^3}=-\frac{2N}{D^3}<0 .$$
Raising $R$ raises $g$ and so lowers the slope. Each thickness has at most one threshold $R$ above which thinning heats. A sufficiently thick film has none: as $R\to\infty$ the slope becomes proportional to $1-2\sum\operatorname{sinc}^2(k_na)/\sinh^2(k_nt)$, which is positive at large $t$. With $R=0$ and $\kappa<\kappa_s$, every $g$ is below 1 and thinning cools at any thickness.

The source shape matters too. For an ideally sharp strip, $g^2\operatorname{sinc}^2(ka)$ does not decay at large $k$, so the slope tends to $-\infty$ as $t\to0$. Any $R>0$ then gives an optimum, though perhaps at a uselessly small thickness.

A smooth source has a true threshold. Take an isolated Gaussian flux of rms width $\sigma$, an ideally cooled substrate ($Z_b=R$), and a flux-weighted mean temperature. With $L\equiv\kappa R$, the initial slope is proportional to
$$\int_0^\infty(1-k^2L^2)e^{-k^2\sigma^2}dk=\frac{\sqrt\pi}{2\sigma}\left(1-\frac{L^2}{2\sigma^2}\right).$$
An optimum exists only if $L>\sqrt2\,\sigma$.

## Two limits for the optimum

**Narrow isolated strip** ($a\ll t$, deep substrate, $\kappa<\kappa_s$). Here $\operatorname{sinc}(ka)\to1$ wherever $\tau$ matters, and $g=r+kL$ with $r=\kappa/\kappa_s$. Setting $x=kL$ and $t_*=cL$ turns the zero-slope condition into
$$\int_0^\infty\frac{1-(r+x)^2}{\left[\cosh cx+(r+x)\sinh cx\right]^2}\,dx=0 .$$
The root is $c=0.457$ for an ideal substrate ($r=0$) and $c=0.731$ for $r=0.371$. A less conductive substrate calls for a thicker film.

**Wide isolated strip** ($a\gg L$, ideally cooled substrate). The film acts as a fin. With $q=P'/2a$ under the strip and zero outside, heat balance gives $\ell^2T''=T-qR$ inside and $\ell^2T''=T$ outside, where $\ell^2=\kappa tR=Lt$. The solutions are $qR+A\cosh(x/\ell)$ and $Be^{-(|x|-a)/\ell}$. Continuity of temperature and slope requires
$$qR+A\cosh(a/\ell)=B,\qquad A\sinh(a/\ell)=-B .$$
Adding the two gives $qR+Ae^{a/\ell}=0$, so $A=-qRe^{-a/\ell}$. The strip mean is
$$qR\left[1-\frac{\ell}{2a}\left(1-e^{-2a/\ell}\right)\right]\simeq qR\left(1-\frac{\ell}{2a}\right)\quad(\ell\ll a).$$
Adding the vertical drop $qt/\kappa$ and setting the derivative to zero gives
$$\frac1\kappa=\frac{R\sqrt L}{4a\sqrt{t_*}}\quad\Rightarrow\quad t_*=\frac{L^3}{16a^2}.$$
At $a=20L$ the optimum from the full mode sum is 1.0008 times this value. The cubic dependence explains why a good interface under a wide source leaves no useful optimum.

## A GaN-on-SiC array

Take $\kappa=130$ and $\kappa_s=350$ W/(m K), $R=30$ m²K/GW, $H=100$ µm, $p=30$ µm, $2a=0.5$ µm and $P'=5$ W/mm. Then
$$L=130\times30\times10^{-9}\ \text{m}=3.90\ \text{µm},\qquad k_*\simeq\frac{1-0.371}{3.90}=0.161\ \text{µm}^{-1}.$$
The crossover wavelength $2\pi/k_*=39$ µm exceeds the pitch, so every nonuniform mode gains from a thicker film and the uniform mode alone loses.

The optimum is **2.39 µm**, with a mean rise of **103.3 K**. The isolated-strip limit gives $0.731\times3.90=2.85$ µm.

Integrating $\nabla\cdot(T\mathbf q)=-|\mathbf q|^2/\kappa$, with $T$ measured from the base, splits $P'\Delta T$ into contributions from film, interface and substrate. In kelvin:

| $t$ (µm) | film | interface | substrate | total |
|---|---|---|---|---|
| 0.50 | 37.5 | 23.5 | 53.0 | 113.9 |
| 1.00 | 39.5 | 15.6 | 51.3 | 106.4 |
| 2.39 | 44.9 | 9.1 | 49.3 | 103.3 |
| 5.00 | 51.1 | 6.1 | 48.1 | 105.4 |

Thinning from 2.39 to 0.5 µm saves 7.4 K in the film but costs 14.4 K at the interface and 3.7 K in the substrate.

A finite-volume solution of the same heat equation, made without Fourier modes, puts the optimum at 2.38 µm. At $t=0.6$ µm it gives $\int q_x^2/\int q_z^2=4.9$. The flux integral and direct differencing of temperature both give a slope of about −21 K/µm.

Two variations isolate the causes:

- **No lateral conduction in the film.** Going from 0.5 to 2 µm then adds $P'\Delta t/(2a\kappa)=115$ K.
- **No interface resistance.** The rise grows with thickness: 79.9, 85.2 and 90.7 K (mode sum; the finite-volume grid reads about 0.05 K higher) at 0.5, 1 and 2 µm.

## Real devices

GaN buffers are roughly 1–2 µm thick, and 30 m²K/GW is towards the high end for GaN on SiC. With constant conductivity, the threshold for a 1 µm buffer in this geometry is 11.2 m²K/GW, and an interface resistance below it reverses the advice. This threshold cannot be relied on if thinning also lowers the film's conductivity: with the boundary-scattering model below, the optimum is still about 2 µm at 3 m²K/GW, or about 1 µm if only the cross-plane conductivity is reduced. The neglected effects, each added separately, move the result considerably:

- **Conductivity falling with temperature** (rough exponents 1.4 for GaN and 1.3 for SiC, base at 300 K) gives an optimum of 1.8 µm and a rise of 130 K.
- **Phonon boundary scattering**, modelled as $\kappa/(1+\Lambda/t)$ with a rough $\Lambda=0.5$ µm, gives 4.4 µm and 110 K when applied equally in-plane and cross-plane, and 3.3 µm and 107 K when applied cross-plane only. The isotropic version gives an optimum near 1.4 µm even at $R=0$, so part of this shift comes from the assumed $\kappa(t)$ and not from the interface.
- **Finite fingers**, 200 µm wide and repeated every 800 µm, give 2.5 µm and 90 K.
- **Quasi-ballistic transport** at the strip adds something between $0.71\Lambda q/\kappa\approx27$ K (gray transport, strip much wider than $\Lambda$) and $4\Lambda q/3\kappa\approx51$ K (fully ballistic, strip much narrower than $\Lambda$); here $2a=\Lambda$. This estimate does not depend on $t$. It overlaps with boundary scattering and indicates size only.

Taken one at a time, these corrections put the optimum anywhere from 1.8 to 4.4 µm. For a real device of this type it should therefore be quoted only as a few micrometres, and the absolute temperature rise is uncertain by tens of kelvin.

## What to do

First compute $L=\kappa R$ with a measured $R$, then evaluate the slope at the present thickness, before any thinning, in a model that resolves the hot strip and lateral flow in the film. If $\kappa$ and $R$ are constants, unaffected by thickness or temperature, a negative slope of the strip-mean temperature there means that any thinning heats the channel. The proof needs non-negative mode weights and does not cover the peak temperature: for an 8 µm strip on the same stack, the centre temperature rises with $t$ up to roughly 0.1 µm, falls until roughly 1.5 µm and then rises again. A positive slope means that thinning cools the channel at first; if an optimum $t_*$ exists, going thinner than $t_*$ heats it again. If $\kappa$ varies with thickness or temperature, this rule is not guaranteed, so compute the temperature at each candidate thickness with the conductivity that applies there.

In this example the minimum is flat on the thick side: 5 µm costs 2.0 K, against 10.6 K at 0.5 µm (5.2 K against 10.0 K with the temperature-dependent conductivities above). If thickness is uncertain, erring thick is thermally safer here, provided growth leaves $\kappa$ and $R$ unchanged. Electrical and strain limits need their own assessment.

Improving the interface gains more than adjusting thickness near the optimum. Reducing $R$ from 30 to 10 m²K/GW, with the buffer re-optimized to 0.89 µm, lowers the rise from 103.3 to 94.1 K. Further values are in the numerical output below.

## Values computed for the example and the checks

```
GaN, SiC conductivity: 130, 350 W/(m K); ratio 0.371
interface resistance: 30 m2K/GW; SiC depth 100 um
strip width 0.50 um, pitch 30 um, power 5.0 W/mm, base 300 K
length L = conductivity*resistance: 3.90 um
crossover wavenumber 0.1612 1/um, wavelength 39.0 um
optimum GaN thickness: 2.389 um = 2389 nm
mean rise at optimum: 103.34 K; channel 403.3 K
thickness um | rise K | film K | interface K | substrate K | slope K/um
  0.250 |  127.22 |  38.17 |  34.41 |  54.65 |  -94.507
  0.500 |  113.94 |  37.52 |  23.47 |  52.95 |  -29.641
  1.000 |  106.37 |  39.50 |  15.61 |  51.25 |   -7.296
  2.000 |  103.46 |  43.64 |  10.17 |  49.65 |   -0.671
  2.389 |  103.34 |  44.94 |   9.11 |  49.28 |    0.000
  5.000 |  105.35 |  51.12 |   6.12 |  48.11 |    1.108
 10.000 |  111.46 |  58.66 |   5.13 |  47.68 |    1.268
extra rise at 0.5 um over optimum: 10.60 K
grid, lateral/vertical squared flux at 0.6 um: 4.902; at optimum: 1.0003
grid, slope at 0.6 um: flux integral -21.147, difference -21.159 K/um
grid-only optimum: 2.384 um
no lateral flow in film, 0.5 to 2 um adds: 115.38 K
no interface resistance, rise at 0.5, 1, 2 um: 79.97, 85.25, 90.77 K
threshold resistance for a 1 um buffer: 11.20 m2K/GW
resistance  3 m2K/GW: optimum 0.225 um, rise 84.41 K
resistance 10 m2K/GW: optimum 0.895 um, rise 94.13 K
resistance 30 m2K/GW: optimum 2.389 um, rise 103.34 K
resistance 60 m2K/GW: optimum 3.605 um, rise 110.60 K
narrow-strip constant c: ideal substrate 0.4568, SiC 0.7310
isolated narrow strip on deep SiC: optimum 2.85 um
wide-strip optimum / formula (half width = 20 L): 1.0008
random stacks with interior optimum: 149 of 200, never more than one
halving mode count (10000 for 20000): 0.0e+00 um, -8.4e-06 K
grid refinement by 2 shifts rise at optimum: -0.040 K
exponents of conductivity with temperature: GaN 1.4, SiC 1.3
  with them: optimum 1.82 um, rise 130.0 K
boundary scattering, mean free path 0.5 um: optimum 4.44 um, rise 110.4 K
quasi-ballistic extra rise, rough estimate: 51.3 K
finger 200 um wide, repeat 800 um: optimum 2.55 um, rise 90.1 K
peak instead of mean: optimum 2.392 um, rise 105.71 K
```
